# Ligand burial in atomic layer deposition: cycle map and film carbon: verification in Python

```python
# Result under test: ligands that meet K oxidant pulses, each leaving a fraction s
# of those still present, are buried in the fraction s**K (s = 0.1, K = 3: 1/1000).
# fresh = ligands deposited per nm^2 per cycle; growth = film thickness per cycle.
# A ledger of cohorts and random histories of single ligands test the formulas.
import numpy as np
from scipy.constants import N_A

s, K = 0.1, 3
fresh, growth, cycles = 5.0, 0.1, 100      # nm^-2, nm, number of cycles
density, molar_mass = 3.0, 101.96         # g/cm^3, g/mol of Al2O3


def run_cycles(n_cycles, deposited, survival, window):
    """Deposit, pulse and seal, cycle by cycle; newest cohort first."""
    cohorts, buried, removed = [], 0.0, 0.0
    for _ in range(n_cycles):
        cohorts.insert(0, deposited)
        before = sum(cohorts)
        after = [survival * c for c in cohorts]
        removed_now = before - sum(after)
        removed += removed_now
        sealed_now = after.pop() if len(after) == window else 0.0
        buried += sealed_now
        cohorts = after
    return dict(before=before, removed_now=removed_now, sealed_now=sealed_now,
                buried=buried, removed=removed, top=sum(cohorts))


def random_histories(survival, window, rng):
    """Follow single ligands; return buried fraction and removal share per pulse."""
    total, buried, shares = len(window), 0, []
    pulse = 0
    while len(window):
        pulse += 1
        alive = rng.random(len(window)) < survival
        shares.append(1 - alive.mean())
        survival, window = survival[alive], window[alive]
        sealed = window == pulse
        buried += int(sealed.sum())
        survival, window = survival[~sealed], window[~sealed]
    return buried / total, shares


def agrees(sampled, expected, total):
    """Five standard deviations of a binomial count."""
    return abs(sampled - expected) < 5 * np.sqrt(expected * (1 - expected) / total)


# Main result and steady state from the ledger
film = run_cycles(cycles, fresh, s, K)
fraction = s**K
assert np.isclose(film["sealed_now"] / fresh, fraction, rtol=1e-10)
assert np.isclose(film["before"], fresh * (1 + s + s**2), rtol=1e-10)
assert np.isclose(film["removed_now"], fresh * (1 - s**3), rtol=1e-10)
assert np.isclose(film["buried"], (cycles - K + 1) * fraction * fresh, rtol=1e-10)
assert np.isclose(film["top"], (s + s**2) * fresh, rtol=1e-10)
assert np.isclose(film["buried"] + film["removed"] + film["top"],
                  cycles * fresh, rtol=1e-10)

# Random histories: equal ligands, unequal sites, unequal burial times
rng = np.random.default_rng(12345)
M = 2_000_000
equal, _ = random_histories(np.full(M, s), np.full(M, K), rng)
assert agrees(equal, fraction, M)

spread = 0.1
ab = s * (1 - s) / spread**2 - 1           # sum of the two beta parameters
a = s * ab
moments = [1.0]
for j in range(K):
    moments.append(moments[-1] * (a + j) / (ab + j))
site_values = rng.beta(a, ab - a, M)
uneven, shares = random_histories(site_values, np.full(M, K), rng)
assert agrees(uneven, moments[K], M)
expected_shares = [1 - moments[j + 1] / moments[j] for j in range(K)]
for j in range(K):
    assert agrees(shares[j], expected_shares[j], M * moments[j])

seal = 1 / K
early_formula = seal * s / (1 - (1 - seal) * s)
windows = rng.geometric(seal, M)
assert abs(windows.mean() - K) < 0.01
early, _ = random_histories(np.full(M, s), windows, rng)
assert agrees(early, early_formula, M)

# Old ligands block sites: total coverage after the precursor pulse is capped
uptake = [fresh, fresh - s * fresh]
for _ in range(60):
    uptake.append(fresh - s * uptake[-1] - s**2 * uptake[-2])
blocked = fresh / (1 + s + s**2)
assert np.isclose(uptake[-1], blocked, rtol=1e-10)

# Changed inputs, taken from the ledger
two = run_cycles(cycles, fresh, s, 2)["sealed_now"] / fresh
four = run_cycles(cycles, fresh, s, 4)["sealed_now"] / fresh
weaker = run_cycles(cycles, fresh, 0.15, K)["sealed_now"] / fresh
assert np.allclose([two, four, weaker], [s**2, s**4, 0.15**3], rtol=1e-10)

# Composition of the example film
conc = film["sealed_now"] / growth                     # nm^-3
host = 5 * density / molar_mass * N_A * 1e-21          # Al + O atoms, nm^-3
al_per_cycle = host * 2 / 5 * growth                   # nm^-2

print("INPUTS")
print(f"surviving fraction per pulse: {s:.2f}; pulses received: {K}")
print(f"fresh ligands per cycle: {fresh:.1f} nm^-2")
print(f"growth per cycle: {growth:.2f} nm; cycles: {cycles}")
print(f"film thickness: {growth * cycles:.1f} nm")
print(f"film density: {density:.1f} g/cm^3; molar mass: {molar_mass:.2f} g/mol")
print("ONE COHORT OF 1000 LIGANDS")
left = 1000.0
for pulse in range(1, K + 1):
    gone = (1 - s) * left
    left -= gone
    print(f"pulse {pulse}: removed {gone:.0f}, left {left:.0f}")
print(f"buried fraction: {fraction:.6f}")
print(f"random histories: {equal:.6f} from {M} ligands")
print("STEADY CYCLE")
print(f"accessible before pulse: {film['before']:.3f} nm^-2")
print(f"removed by pulse: {film['removed_now']:.3f} nm^-2")
print(f"sealed per cycle: {film['sealed_now']:.4f} nm^-2")
print(f"sealed / accessible before pulse: {film['sealed_now']/film['before']:.6f}")
print("FINISHED FILM")
print(f"buried total: {film['buried']:.3f} nm^-2")
print(f"still accessible at the top: {film['top']:.3f} nm^-2")
print(f"buried carbon: {conc:.4f} nm^-3 = {conc * 1e21:.2e} cm^-3")
print(f"Al + O atoms: {host:.1f} nm^-3")
print(f"carbon per Al + O atom: {100 * conc / host:.4f} percent")
print(f"Al deposited per cycle: {al_per_cycle:.2f} nm^-2")
print(f"fresh ligands per Al: {fresh / al_per_cycle:.2f}")
print("NEGLECTED EFFECTS AND CHANGED INPUTS")
print(f"unequal sites, standard deviation of s: {spread:.2f}")
print("  removed by pulses 1, 2, 3 (percent): "
      + ", ".join(f"{100 * x:.1f}" for x in expected_shares))
print(f"  buried fraction: {moments[K]:.5f} (random histories {uneven:.5f})")
print(f"  ratio to simple result: {moments[K] / fraction:.2f}")
print(f"unequal burial times, sealing chance per pulse: {seal:.4f}")
print(f"  buried fraction: {early_formula:.5f} (random histories {early:.5f})")
print(f"  ratio to simple result: {early_formula / fraction:.1f}")
print(f"buried fraction with 2 pulses: {two:.5f}; with 4 pulses: {four:.5f}")
print(f"buried fraction with 85 percent removal: {weaker:.6f}")
print(f"site blocking, fresh ligands per cycle: {blocked:.3f} nm^-2")
print(f"  change in uptake: {100 * (blocked / fresh - 1):.1f} percent")
print(f"  buried carbon at same growth: {fraction * blocked / growth:.4f} nm^-3")
print("every check passed")
```

Printed output:

```
INPUTS
surviving fraction per pulse: 0.10; pulses received: 3
fresh ligands per cycle: 5.0 nm^-2
growth per cycle: 0.10 nm; cycles: 100
film thickness: 10.0 nm
film density: 3.0 g/cm^3; molar mass: 101.96 g/mol
ONE COHORT OF 1000 LIGANDS
pulse 1: removed 900, left 100
pulse 2: removed 90, left 10
pulse 3: removed 9, left 1
buried fraction: 0.001000
random histories: 0.001025 from 2000000 ligands
STEADY CYCLE
accessible before pulse: 5.550 nm^-2
removed by pulse: 4.995 nm^-2
sealed per cycle: 0.0050 nm^-2
sealed / accessible before pulse: 0.000901
FINISHED FILM
buried total: 0.490 nm^-2
still accessible at the top: 0.550 nm^-2
buried carbon: 0.0500 nm^-3 = 5.00e+19 cm^-3
Al + O atoms: 88.6 nm^-3
carbon per Al + O atom: 0.0564 percent
Al deposited per cycle: 3.54 nm^-2
fresh ligands per Al: 1.41
NEGLECTED EFFECTS AND CHANGED INPUTS
unequal sites, standard deviation of s: 0.10
  removed by pulses 1, 2, 3 (percent): 90.0, 80.0, 72.0
  buried fraction: 0.00560 (random histories 0.00560)
  ratio to simple result: 5.60
unequal burial times, sealing chance per pulse: 0.3333
  buried fraction: 0.03571 (random histories 0.03584)
  ratio to simple result: 35.7
buried fraction with 2 pulses: 0.01000; with 4 pulses: 0.00010
buried fraction with 85 percent removal: 0.003375
site blocking, fresh ligands per cycle: 4.505 nm^-2
  change in uptake: -9.9 percent
  buried carbon at same growth: 0.0450 nm^-3
every check passed
```
